# Why Kelvin resistance times contact area can miss the contact resistivity: test program

```python
"""Cross-bridge Kelvin resistor with an undersized contact window.

Result under test: R_K*A = rho + A*(V_tap - mean window potential)/I.
Thus R_K*A is not rho when lateral flow lifts the tap potential.
R_K: Kelvin resistance; A = SIDE**2: window area; rho: contact resistivity;
RS: layer sheet resistance; delta: layer margin around the window;
L = sqrt(rho/RS): transfer length. The metal is at zero potential.
Internal units: micrometre, ohm, ampere, volt. The solver feeds 1 A,
so its potentials are numerically resistances.
"""
import numpy as np
from scipy import constants as sc
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu

SIDE = 2.0
AREA = SIDE**2
MARGIN = 1.0
STEP = 0.05
TO_UM2 = 1e8                    # ohm cm2 to ohm um2
RHO = 1e-7 * TO_UM2
DENSITY = 1e20 * 1e6            # m^-3
MOBILITY = 100 * 1e-4           # m2/Vs
THICK = 0.05                    # um
RS = 1 / (sc.e * DENSITY * MOBILITY * THICK * 1e-6)
CURRENT = 1e-4                  # A


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A",
                diag_pivot_thresh=0.0, options={"SymmetricMode": True})


def build(delta, h=STEP, arm=1.5, under=1.0, cut=False):
    """Finite-volume layer; under = relative sheet resistance in window."""
    n = round((SIDE + 2 * delta) / h)
    d = round(delta / h)
    m = round(arm * n)
    x, y = np.meshgrid(np.arange(-m, n), np.arange(n + m), indexing="ij")
    inside = (y < n) | (x >= 0)
    window = (x >= d) & (x < n - d) & (y >= d) & (y < n - d)
    count = int(inside.sum())
    cell = np.full(x.shape, -1)
    cell[inside] = np.arange(count)
    sheet = np.where(window, under, 1.0)
    rows, cols, vals = [], [], []
    for axis in (0, 1):
        if axis == 0:
            first = (slice(None, -1), slice(None))
            second = (slice(1, None), slice(None))
        else:
            first = (slice(None), slice(None, -1))
            second = (slice(None), slice(1, None))
        link = inside[first] & inside[second]
        if cut and axis == 0:
            link &= ~((x[second] == d) & (y[second] >= n - d))
        p, q = cell[first][link], cell[second][link]
        g = (2 / (sheet[first] + sheet[second]))[link]
        rows += [p, q, p, q]
        cols += [p, q, q, p]
        vals += [g, g, -g, -g]
    lap = coo_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))),
                     shape=(count, count)).tocsc()
    source = (x == -m)[inside].astype(float)
    tap_cells = y == n + m - 1
    if cut:
        tap_cells = tap_cells & (x >= d)
    tap = tap_cells[inside].astype(float)
    return dict(lap=lap, source=source / source.sum(), tap=tap / tap.sum(),
                win=window[inside].astype(float), inside=inside,
                n=n, d=d, m=m, h=h)


def solve(model, rho=RHO, rs=RS):
    """Kelvin resistance and potentials for current fed at source and tap."""
    matrix = model["lap"] / rs + diags(model["win"] * model["h"]**2 / rho)
    lu = factor(matrix)
    phi, psi = lu.solve(model["source"]), lu.solve(model["tap"])
    return model["tap"] @ phi, phi, psi


def line_current(model, phi, column):
    """Current crossing the left face of a cell column, cell by cell."""
    grid = np.zeros(model["inside"].shape)
    grid[model["inside"]] = phi
    k = model["m"] + column
    return (grid[k - 1] - grid[k]) / RS


def finite_element(delta, h, rho, arm=1.5):
    """Kelvin resistance from bilinear elements with nodal potentials."""
    n = round((SIDE + 2 * delta) / h)
    d = round(delta / h)
    m = round(arm * n)
    x, y = np.meshgrid(np.arange(-m, n), np.arange(n + m), indexing="ij")
    keep = (y < n) | (x >= 0)
    x, y = x[keep], y[keep]
    win = (x >= d) & (x < n - d) & (y >= d) & (y < n - d)
    width = n + m + 1
    base = (x + m) * width + y
    ids = np.stack([base, base + width, base + width + 1, base + 1])
    used, inverse = np.unique(ids.ravel(), return_inverse=True)
    ids = inverse.reshape(4, -1)
    stiff = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                      [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6
    mass = np.array([[4, 2, 1, 2], [2, 4, 2, 1],
                     [1, 2, 4, 2], [2, 1, 2, 4]]) * h**2 / 36
    vals = stiff[:, :, None] / RS + mass[:, :, None] * win / rho
    rows = np.broadcast_to(ids[:, None, :], vals.shape)
    cols = np.broadcast_to(ids[None, :, :], vals.shape)
    matrix = coo_matrix((vals.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(used.size, used.size))
    node_x, node_y = used // width - m, used % width
    load = (node_x == -m) / n
    load = np.where((node_y == 0) | (node_y == n), load / 2, load)
    read = (node_y == n + m) / n
    read = np.where((node_x == 0) | (node_x == n), read / 2, read)
    return read @ factor(matrix).solve(load)


L = np.sqrt(RHO / RS)
true_r = RHO / AREA

# Crowding without side arms: side mean is unbiased, front edge is not.
closed = build(0.0, arm=0.0)
r_closed, phi_closed, _ = solve(closed)
front = closed["source"] @ phi_closed + RS * STEP / (2 * SIDE)
front_formula = RS * L / SIDE / np.tanh(SIDE / L)
assert abs(r_closed / true_r - 1) < 1e-6
assert abs(front / front_formula - 1) < 0.01

# Window as wide as the arms: reading from the current entering its mouth.
flush = build(0.0)
r_flush, phi_flush, _ = solve(flush)
entering = line_current(flush, phi_flush, 0)[:flush["n"]]
y_mid = (np.arange(flush["n"]) + 0.5) * STEP
r_mouth = (RS * L / (SIDE * np.sinh(SIDE / L))
           * np.sum(entering * np.cosh(y_mid / L)))
assert abs(r_mouth / r_flush - 1) < 0.02   # second-order grid error

# Main example and an independent discretization on a finer grid.
main = build(MARGIN)
r_main, phi, psi = solve(main)
r_fine = solve(build(MARGIN, h=STEP / 2))[0]
r_fem = finite_element(MARGIN, STEP / 2, RHO)
assert abs(r_fine / r_main - 1) < 0.03     # inner-corner singularity
assert abs(r_fem / r_fine - 1) < 0.02
assert r_main > 3 * true_r
mean_window = main["win"] @ phi / main["win"].sum()
assert abs((r_main - mean_window) / (r_main - true_r) - 1) < 1e-6

# Derivatives from reciprocal potentials against finite differences.
slope = np.sum(main["win"] * phi * psi) * STEP**2 / RHO**2
slope_fd = (solve(main, 1.01 * RHO)[0]
            - solve(main, 0.99 * RHO)[0]) / (0.02 * RHO)
layer_part = r_main - RHO * slope
layer_fd = (solve(main, rs=1.01 * RS)[0]
            - solve(main, rs=0.99 * RS)[0]) / 0.02
assert abs(slope_fd / slope - 1) < 1e-3
assert abs(layer_fd / layer_part - 1) < 1e-3

# Large contact resistivity: compare with a uniform current sink.
pin = np.zeros(main["win"].size)
pin[0] = 1.0
sink = main["win"] / main["win"].sum()
v_sink = factor(main["lap"] / RS + diags(pin)).solve(main["source"] - sink)
added_uniform = main["tap"] @ v_sink - sink @ v_sink
rho_big = 1e-2 * TO_UM2
added_big = solve(main, rho_big)[0] - rho_big / AREA
assert abs(added_big / added_uniform - 1) < 0.01

# Cause: block the flow above the window's front edge.
r_cut = solve(build(MARGIN, cut=True))[0]
assert r_cut < 0.5 * r_main
crossing = line_current(main, phi, main["d"])
below = crossing[:main["d"]].sum()
through = crossing[main["d"]:main["n"] - main["d"]].sum()
above = crossing[main["n"] - main["d"]:].sum()

margins = [0.0, 0.25, 0.5, 1.0]
by_margin = [r_flush] + [solve(build(v))[0] for v in margins[1:3]] + [r_main]
assert np.all(np.diff(by_margin) > 0)
rhos = [1e-8, 1e-7, 1e-6, 1e-5]
by_rho = [solve(main, v * TO_UM2)[0] * AREA / TO_UM2 for v in rhos]
floor = finite_element(MARGIN, STEP, 1e-12 * TO_UM2) * AREA / TO_UM2
assert 0 < floor < by_rho[0] and np.all(np.diff(by_rho) > 0)
errors = np.array(by_rho) / np.array(rhos) - 1
assert np.all(np.diff(errors) < 0)

# Estimates of neglected effects; material inputs are rough.
barrier, eps_r, mass_r = 0.7, 9.0, 0.2
metal_resistivity, metal_thick = 2.4e-8, 0.3e-6
conductivity, hot_factor = 150.0, 1.3
eps = eps_r * sc.epsilon_0
depletion = np.sqrt(2 * eps * barrier / (sc.e * DENSITY)) * 1e6
r_depleted = solve(build(MARGIN, under=1 / (1 - depletion / THICK)))[0]
vertical = RS * THICK**2 / 3
r_vertical = solve(main, RHO + vertical)[0]
r_aniso = solve(main, RHO + 1.1 * vertical)[0]
r_hot = solve(main, rs=hot_factor * RS)[0]
metal_sheet = metal_resistivity / metal_thick
e00 = sc.hbar / 2 * np.sqrt(DENSITY / (mass_r * sc.m_e * eps))
peak_drop = CURRENT * np.max(phi * main["win"])
fermi = (sc.hbar**2 * (3 * np.pi**2 * DENSITY)**(2 / 3)
         / (2 * mass_r * sc.m_e * sc.e))
arm_width = SIDE + 2 * MARGIN
field = CURRENT * RS / (arm_width * 1e-4) * 1e-6
heating = (CURRENT**2 * (main["source"] @ phi)
           / (2 * conductivity * arm_width * 1e-6))
assert peak_drop < 0.2 * e00 and field < 0.01 and heating < 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Layer thickness", THICK * 1e3, "nm")
show("Electron density", DENSITY * 1e-6, "cm^-3")
show("Mobility", MOBILITY * 1e4, "cm2/Vs")
show("Sheet resistance", RS, "ohm/sq")
show("Window side", SIDE, "um")
show("Margin", MARGIN, "um")
show("Arm width", arm_width, "um")
show("True contact resistivity", RHO / TO_UM2, "ohm cm2")
show("Transfer length", L, "um")
show("True rho/A", true_r, "ohm")
show("No side arms: side reading", r_closed, "ohm")
show("No side arms: front resistance, grid", front, "ohm")
show("No side arms: front resistance, formula", front_formula, "ohm")
show("Zero margin: mouth-current formula", r_mouth, "ohm")
for v, r in zip(margins, by_margin):
    print(f"Margin {v:.2f} um: R_K {r:.3f} ohm, R_K*A/rho {r/true_r:.3f}")
show("Main R_K", r_main, "ohm")
show("Main spurious resistance", r_main - true_r, "ohm")
show("Main apparent resistivity", r_main * AREA / TO_UM2, "ohm cm2")
show("Main R_K, half grid step", r_fine, "ohm")
show("Main R_K, finite elements, half step", r_fem, "ohm")
show("Test current", CURRENT * 1e3, "mA")
show("Mean window potential", mean_window * CURRENT * 1e3, "mV")
show("Tap potential", r_main * CURRENT * 1e3, "mV")
show("Current share crossing front-edge line below window", below * 100, "%")
show("Current share crossing front edge of window", through * 100, "%")
show("Current share crossing front-edge line above window", above * 100, "%")
show("R_K with insulating cut above front edge, coarse grid", r_cut, "ohm")
for v, app, err in zip(rhos, by_rho, errors):
    print(f"True {v:.0e} ohm cm2: apparent {app:.3e} ohm cm2, "
          f"error {100*err:.1f} %")
show("Thin-sheet apparent floor for vanishing rho", floor, "ohm cm2")
show("Uniform-sink added resistance", added_uniform, "ohm")
show("Added resistance at rho = 0.01 ohm cm2", added_big, "ohm")
show("A*dR_K/drho", AREA * slope)
show("Rho error per 1% R_K error", r_main / (RHO * slope), "%")
show("Rho error size per 1% sheet-resistance error",
     layer_part / (RHO * slope), "%")
show("Rough band bending for depletion estimate", barrier, "eV")
show("Depletion depth", depletion * 1e3, "nm")
show("R_K change from depletion", 100 * (r_depleted / r_main - 1), "%", 3)
show("R_K change from vertical flow", 100 * (r_vertical / r_main - 1), "%", 3)
show("Extra change for 10% vertical anisotropy",
     100 * (r_aniso - r_vertical) / r_main, "%", 2)
show("Metal sheet resistance, rough", metal_sheet, "ohm/sq", 2)
show("Largest cell-centre contact voltage", peak_drop * 1e3, "mV", 3)
show("Tunnelling energy E00", e00 * 1e3, "meV", 3)
show("Fermi energy, parabolic band", fermi, "eV", 2)
show("Mean arm field (rough GaN breakdown 3 MV/cm)", field, "MV/cm", 2)
show("Self-heating estimate", heating, "K", 2)
show("R_K change for 30% higher hot sheet resistance",
     100 * (r_hot / r_main - 1), "%", 3)
print("verified")
```

It prints:

```
Layer thickness: 50 nm
Electron density: 1e+20 cm^-3
Mobility: 100 cm2/Vs
Sheet resistance: 124.8 ohm/sq
Window side: 2 um
Margin: 1 um
Arm width: 4 um
True contact resistivity: 1e-07 ohm cm2
Transfer length: 0.283 um
True rho/A: 2.5 ohm
No side arms: side reading: 2.5 ohm
No side arms: front resistance, grid: 17.73 ohm
No side arms: front resistance, formula: 17.67 ohm
Zero margin: mouth-current formula: 2.624 ohm
Margin 0.00 um: R_K 2.627 ohm, R_K*A/rho 1.051
Margin 0.25 um: R_K 6.089 ohm, R_K*A/rho 2.435
Margin 0.50 um: R_K 9.513 ohm, R_K*A/rho 3.805
Margin 1.00 um: R_K 15.315 ohm, R_K*A/rho 6.126
Main R_K: 15.32 ohm
Main spurious resistance: 12.82 ohm
Main apparent resistivity: 6.126e-07 ohm cm2
Main R_K, half grid step: 15.31 ohm
Main R_K, finite elements, half step: 15.32 ohm
Test current: 0.1 mA
Mean window potential: 0.25 mV
Tap potential: 1.532 mV
Current share crossing front-edge line below window: 18.35 %
Current share crossing front edge of window: 57.9 %
Current share crossing front-edge line above window: 23.75 %
R_K with insulating cut above front edge, coarse grid: 2.234 ohm
True 1e-08 ohm cm2: apparent 4.374e-07 ohm cm2, error 4274.0 %
True 1e-07 ohm cm2: apparent 6.126e-07 ohm cm2, error 512.6 %
True 1e-06 ohm cm2: apparent 1.590e-06 ohm cm2, error 59.0 %
True 1e-05 ohm cm2: apparent 1.061e-05 ohm cm2, error 6.1 %
Thin-sheet apparent floor for vanishing rho: 3.65e-07 ohm cm2
Uniform-sink added resistance: 15.28 ohm
Added resistance at rho = 0.01 ohm cm2: 15.27 ohm
A*dR_K/drho: 1.442
Rho error per 1% R_K error: 4.248 %
Rho error size per 1% sheet-resistance error: 3.248 %
Rough band bending for depletion estimate: 0.7 eV
Depletion depth: 2.639 nm
R_K change from depletion: 0.8 %
R_K change from vertical flow: 0.245 %
Extra change for 10% vertical anisotropy: 0.024 %
Metal sheet resistance, rough: 0.08 ohm/sq
Largest cell-centre contact voltage: 1.43 mV
Tunnelling energy E00: 138 meV
Fermi energy, parabolic band: 0.39 eV
Mean arm field (rough GaN breakdown 3 MV/cm): 3.1e-05 MV/cm
Self-heating estimate: 0.0019 K
R_K change for 30% higher hot sheet resistance: 22.6 %
verified
```
